# The One-Quarter Exact-Exchange Fraction of PBE0 from the Coupling-Constant Model: a numerical check

```python
# Result under test: if the correction to a density-functional (DFA) coupling-
# constant integrand is D(lam) = (Ex - Ex_DFA)*(1-lam)**(n-1), then
#   Exc = Exc_DFA + (Ex - Ex_DFA)/n ,   and n = 4 with PBE gives PBE0.
# lam: coupling constant (0..1); Ex: exact exchange energy from the orbitals;
# n: perturbation order whose energy terms give an integrand of degree n-1.
# Example: electronic barrier of H + H2 -> H2 + H as a function of n.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, dft, mp, cc, fci, ao2mo, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
BASIS = "6-311g(d,p)"

# ---- the polynomial is solved from its defining conditions ----
lam = sp.symbols("lam")
model_fraction = {}
for n in range(2, 7):
    coeffs = sp.symbols("c0:%d" % n)
    poly = sum(c * lam**k for k, c in enumerate(coeffs))
    conditions = [poly.subs(lam, 0) - 1]
    conditions += [sp.diff(poly, lam, k).subs(lam, 1) for k in range(n - 1)]
    solutions = list(sp.linsolve(conditions, coeffs))
    assert len(solutions) == 1
    solved = poly.subs(dict(zip(coeffs, solutions[0])))
    assert not solved.free_symbols - {lam}
    assert sp.expand(solved - (1 - lam)**(n - 1)) == 0
    model_fraction[n] = sp.integrate(solved, (lam, 0, 1))
    assert model_fraction[n] == sp.Rational(1, n)


def perturbation_energies(h_zero, h_full, max_order):
    """Rayleigh-Schroedinger energies E_0..E_max for h_zero + lam*(h_full-h_zero)."""
    levels, vectors = np.linalg.eigh(h_zero)
    v = vectors.T @ (h_full - h_zero) @ vectors
    resolvent = np.zeros(len(levels))
    resolvent[1:] = 1.0 / (levels[0] - levels[1:])
    states = [np.eye(len(levels))[0]]
    energies = [levels[0]]
    for k in range(1, max_order + 1):
        v_state = v @ states[k - 1]
        energies.append(v_state[0])
        rhs = v_state - sum(energies[j] * states[k - j] for j in range(1, k + 1))
        states.append(resolvent * rhs)
    return np.array(energies)


# ---- two-site model: density fixed by symmetry along the whole path ----
hop, repulsion = 1.0, 1.5
s = -np.sqrt(2) * hop
kinetic = np.array([[0, 0, s], [0, 0, s], [s, s, 0]], float)
interaction = np.diag([repulsion, repulsion, 0.0])
orders = perturbation_energies(kinetic, kinetic + interaction, 24)


def dimer_state(coupling):
    e, c = np.linalg.eigh(kinetic + coupling * interaction)
    return e[0], c[:, 0]


for coupling in (0.2, 0.6, 1.0):
    c = dimer_state(coupling)[1]
    assert abs(2 * c[0]**2 + c[2]**2 - 1) < 1e-10
    series = sum(k * orders[k] * coupling**(k - 1) for k in range(1, 25))
    assert abs(c @ interaction @ c - series) < 1e-8
x, w = np.polynomial.legendre.leggauss(20)
nodes, weights = (x + 1) / 2, w / 2
path_integral = 0.0
for node, weight in zip(nodes, weights):
    c = dimer_state(node)[1]
    path_integral += weight * (c @ interaction @ c)
assert abs(path_integral - (dimer_state(1)[0] - dimer_state(0)[0])) < 1e-9


# ---- molecules ----
def molecule(positions, basis=BASIS):
    return gto.M(atom=[("H", tuple(p)) for p in positions], basis=basis,
                 spin=len(positions) % 2, unit="Angstrom", verbose=0)


def h2_positions(r):
    return np.array([[0, 0, 0], [0, 0, r]], float)


def h3_positions(r):
    return np.array([[0, 0, -r], [0, 0, 0], [0, 0, r]], float)


def run_ks(mol, fraction):
    mf = dft.UKS(mol)
    if fraction == 0:
        mf.xc = "PBE,PBE"
    else:
        mf.xc = "%.10f*HF+%.10f*PBE,PBE" % (fraction, 1 - fraction)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


def pbe0_energy(positions):
    return run_ks(molecule(positions), 0.25).e_tot


def fci_energy(positions):
    mol = molecule(positions)
    mf = scf.ROHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    orb = np.asarray(mf.mo_coeff)
    h1 = orb.T @ mf.get_hcore() @ orb
    eri = ao2mo.kernel(mol, orb)
    return fci.direct_spin1.kernel(h1, eri, orb.shape[1], mol.nelec,
                                   ecore=mol.energy_nuc())[0]


def stationary_bond(energy, builder, center, step):
    """Minimum along r: bond (A), energy (Eh), second derivative (Eh/A^2)."""
    shifts = step * np.arange(-2, 3)
    values = np.array([energy(builder(center + d)) for d in shifts])
    offset = values.mean()
    curve = np.poly1d(np.polyfit(shifts, values - offset, 4))
    best = minimize_scalar(curve, bounds=(shifts[0], shifts[-1]),
                           method="bounded", options={"xatol": 1e-8}).x
    assert abs(best) < 1.9 * step
    return center + best, curve(best) + offset, curve.deriv(2)(best)


r_h2, _, curv_h2 = stationary_bond(pbe0_energy, h2_positions, 0.745, 0.025)
r_h3, e_saddle, curv_h3 = stationary_bond(pbe0_energy, h3_positions, 0.93, 0.03)
hydrogen = molecule([[0, 0, 0]])
dihydrogen = molecule(h2_positions(r_h2))
saddle = molecule(h3_positions(r_h3))

# ---- PBE integrand by coordinate scaling; integral against library PBE0 ----
ks = dft.RKS(dihydrogen)
ks.xc = "PBE0"
ks.conv_tol = 1e-10
ks.kernel()
dm = ks.make_rdm1()
exc_library = float(ks.get_veff(dihydrogen, dm).exc)
ex_exact = -0.25 * np.einsum("ij,ji", dm, ks.get_k(dihydrogen, dm))
ao = ks._numint.eval_ao(dihydrogen, ks.grids.coords, deriv=1)
rho = ks._numint.eval_rho(dihydrogen, ao, dm, xctype="GGA")


def scaled_energy(code, coupling):
    """coupling^2 * E[density scaled by 1/coupling]"""
    scaled = rho[:4].copy()
    scaled[0] /= coupling**3
    scaled[1:4] /= coupling**4
    per_particle = dft.libxc.eval_xc(code, scaled, spin=0)[0]
    return coupling**2 * np.sum(ks.grids.weights * rho[0] * per_particle)


ex_pbe = scaled_energy("PBE,", 1.0)
ec_pbe = scaled_energy(",PBE", 1.0)
assert abs(scaled_energy("PBE,", 0.5) - 0.5 * ex_pbe) < 1e-6


def pbe_integrand(coupling):
    if coupling == 0:
        return ex_pbe
    h = 1e-3 * coupling
    slope = (scaled_energy(",PBE", coupling + h)
             - scaled_energy(",PBE", coupling - h)) / (2 * h)
    return ex_pbe + slope


def hybrid_integrand(coupling, n=4):
    return pbe_integrand(coupling) + (ex_exact - ex_pbe) * (1 - coupling)**(n - 1)


exc_pbe_integral = sum(b * pbe_integrand(a) for a, b in zip(nodes, weights))
exc_model = sum(b * hybrid_integrand(a) for a, b in zip(nodes, weights))
assert abs(exc_pbe_integral - ex_pbe - ec_pbe) < 2e-5
assert abs(exc_model - exc_library) < 2e-5
assert abs(ex_exact - ex_pbe) > 1e-3  # so that the comparison can fail


# ---- what each perturbation order achieves for H2 ----
def h2_series_errors(r):
    mol = molecule(h2_positions(r))
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    orb, eps = mf.mo_coeff, mf.mo_energy
    m = len(eps)
    h1 = orb.T @ mf.get_hcore() @ orb
    eri = ao2mo.restore(1, ao2mo.kernel(mol, orb), m)
    full = np.kron(h1, np.eye(m)) + np.kron(np.eye(m), h1)
    full += eri.transpose(0, 2, 1, 3).reshape(m * m, m * m)
    zero = np.diag(np.add.outer(eps, eps).ravel())
    terms = perturbation_energies(zero, full, 6)
    exact = np.linalg.eigvalsh(full)[0]
    assert abs(terms[0] + terms[1] + mol.energy_nuc() - mf.e_tot) < 1e-7
    assert abs(terms[2] - mp.MP2(mf).kernel()[0]) < 1e-7
    assert abs(exact + mol.energy_nuc() - fci_energy(h2_positions(r))) < 1e-7
    return (np.cumsum(terms) - exact) * EV


errors_eq = h2_series_errors(r_h2)
errors_far = h2_series_errors(2 * r_h2)
assert abs(errors_eq[4]) < abs(errors_eq[3]) < abs(errors_eq[2])
assert abs(errors_far[4]) > abs(errors_eq[4])

# ---- barriers at fixed geometries for several exchange fractions ----
fractions = [0.0, 0.1, 1 / 5, 1 / 4, 1 / 3, 1 / 2, 1.0]
barrier = {}
for a in fractions:
    runs = [run_ks(m, a) for m in (saddle, dihydrogen, hydrogen)]
    barrier[a] = (runs[0].e_tot - runs[1].e_tot - runs[2].e_tot) * EV
    if a == 0:
        pbe_runs = runs
assert all(barrier[p] < barrier[q] for p, q in zip(fractions, fractions[1:]))


def exchange_gap(mf):
    """exact minus PBE exchange on the PBE orbitals, in eV"""
    d = np.asarray(mf.make_rdm1())
    exact = -0.5 * np.einsum("sij,sji", d, mf.get_k(mf.mol, d))
    approx = mf._numint.nr_uks(mf.mol, mf.grids, "PBE,", d)[1]
    return (exact - approx) * EV


gaps = [exchange_gap(mf) for mf in pbe_runs]
gap_change = gaps[0] - gaps[1] - gaps[2]
slope = (4 * barrier[0.1] - 3 * barrier[0.0] - barrier[1 / 5]) / 0.2
assert gap_change > 0
assert abs(slope - gap_change) < 5e-3

# ---- reference barrier and sizes of neglected effects ----
e_atom = scf.UHF(hydrogen).run(conv_tol=1e-10).e_tot
barrier_fci = (fci_energy(h3_positions(r_h3)) - fci_energy(h2_positions(r_h2))
               - e_atom) * EV
r_h2_fci, e2_fci, _ = stationary_bond(fci_energy, h2_positions, 0.745, 0.025)
r_h3_fci, e3_fci, _ = stationary_bond(fci_energy, h3_positions, 0.93, 0.03)
barrier_fci_own = (e3_fci - e2_fci - e_atom) * EV


def ccsd_barrier(basis):
    totals = []
    for positions in (h3_positions(r_h3), h2_positions(r_h2)):
        mf = scf.UHF(molecule(positions, basis)).run(conv_tol=1e-10)
        solver = cc.UCCSD(mf)
        solver.kernel()
        assert mf.converged and solver.converged
        totals.append(solver.e_tot)
    atom = scf.UHF(molecule([[0, 0, 0]], basis)).run(conv_tol=1e-10).e_tot
    return (totals[0] - totals[1] - atom) * EV


ccsd_small = ccsd_barrier(BASIS)
assert abs(ccsd_small - barrier_fci) < 0.03
basis_effect = ccsd_barrier("cc-pvtz") - ccsd_small

mass = const.m_p + const.m_e
hbar2_over_m = const.hbar**2 / mass / const.e * 1e20  # eV A^2


def mode_curvature(axis):
    """Curvature along the normalized (1,-2,1) displacement, eV/A^2."""
    pattern = np.zeros((3, 3))
    pattern[:, axis] = np.array([1, -2, 1]) / np.sqrt(6)
    estimates = []
    for q in (0.03, 0.06):
        e = pbe0_energy(h3_positions(r_h3) + q * pattern)
        estimates.append(2 * (e - e_saddle) * EV / q**2)
    return (4 * estimates[0] - estimates[1]) / 3


k_reaction, k_bend = mode_curvature(2), mode_curvature(0)
assert k_reaction < 0 < k_bend
quantum_h2 = np.sqrt(hbar2_over_m * 2 * curv_h2 * EV)
quantum_sym = np.sqrt(hbar2_over_m * curv_h3 * EV / 2)
quantum_bend = np.sqrt(hbar2_over_m * k_bend)
quantum_imag = np.sqrt(-hbar2_over_m * k_reaction)
zero_point = 0.5 * (quantum_sym + 2 * quantum_bend - quantum_h2)
temperature = 1000.0
kt = const.k * temperature / const.e
wigner = 1 + (quantum_imag / kt)**2 / 24
rate_factor = np.exp((barrier_fci - barrier[1 / 4]) / kt)

# ---- output ----
for n in range(2, 7):
    print("Model exchange fraction, n=%d: %s" % (n, model_fraction[n]))
print("H2 bond, PBE0: %.4f A" % r_h2)
print("H2 exact exchange: %.4f eV" % (ex_exact * EV))
print("H2 PBE exchange: %.4f eV" % (ex_pbe * EV))
print("H2 exact minus PBE exchange: %.4f eV" % ((ex_exact - ex_pbe) * EV))
print("H2 PBE correlation: %.4f eV" % (ec_pbe * EV))
for a in (0, 0.25, 0.5, 0.75, 1):
    print("H2 integrand lam=%.2f: PBE %.4f, hybrid %.4f eV"
          % (a, pbe_integrand(a) * EV, hybrid_integrand(a) * EV))
print("H2 Exc, integrated n=4 model: %.4f eV" % (exc_model * EV))
print("H2 Exc, library PBE0: %.4f eV" % (exc_library * EV))
for k in range(2, 7):
    print("H2 energy error through order %d: %.4f eV; bond doubled: %.4f eV"
          % (k, errors_eq[k], errors_far[k]))
print("H3 saddle bond, PBE0: %.4f A" % r_h3)
for a in fractions:
    print("Barrier, exchange fraction %.4f: %.4f eV" % (a, barrier[a]))
print("Change of exact minus PBE exchange: %.4f eV" % gap_change)
print("Barrier slope at zero fraction: %.4f eV" % slope)
print("First-order shift for one quarter: %.4f eV" % (gap_change / 4))
print("Self-consistent shift: %.4f eV" % (barrier[1 / 4] - barrier[0.0]))
print("Barrier, full CI, same geometry: %.4f eV" % barrier_fci)
print("First-order fraction needed for full CI: %.3f"
      % ((barrier_fci - barrier[0.0]) / gap_change))
print("Full-CI bonds: H2 %.4f A, saddle %.4f A" % (r_h2_fci, r_h3_fci))
print("Barrier, full CI, own geometry: %.4f eV" % barrier_fci_own)
print("Basis effect (CCSD, to cc-pVTZ): %.4f eV" % basis_effect)
print("Vibrational quantum H2: %.4f eV" % quantum_h2)
print("Saddle quanta: stretch %.4f, bend %.4f eV" % (quantum_sym, quantum_bend))
print("Saddle imaginary quantum (magnitude): %.4f eV" % quantum_imag)
print("Zero-point change of barrier: %.4f eV" % zero_point)
print("Temperature: %.0f K; kT: %.4f eV" % (temperature, kt))
print("Imaginary quantum over kT: %.2f" % (quantum_imag / kt))
print("Wigner tunnelling factor: %.2f" % wigner)
print("Rate factor, PBE0 over full-CI barrier: %.2f" % rate_factor)
print("OK")
```

Output:

```
Model exchange fraction, n=2: 1/2
Model exchange fraction, n=3: 1/3
Model exchange fraction, n=4: 1/4
Model exchange fraction, n=5: 1/5
Model exchange fraction, n=6: 1/6
H2 bond, PBE0: 0.7464 A
H2 exact exchange: -17.8584 eV
H2 PBE exchange: -17.5937 eV
H2 exact minus PBE exchange: -0.2648 eV
H2 PBE correlation: -1.1794 eV
H2 integrand lam=0.00: PBE -17.5937, hybrid -17.8584 eV
H2 integrand lam=0.25: PBE -18.2699, hybrid -18.3816 eV
H2 integrand lam=0.50: PBE -18.8307, hybrid -18.8638 eV
H2 integrand lam=0.75: PBE -19.3064, hybrid -19.3106 eV
H2 integrand lam=1.00: PBE -19.7175, hybrid -19.7175 eV
H2 Exc, integrated n=4 model: -18.8393 eV
H2 Exc, library PBE0: -18.8393 eV
H2 energy error through order 2: 0.2206 eV; bond doubled: 0.6333 eV
H2 energy error through order 3: 0.0577 eV; bond doubled: 0.3172 eV
H2 energy error through order 4: 0.0166 eV; bond doubled: 0.1551 eV
H2 energy error through order 5: 0.0050 eV; bond doubled: 0.0699 eV
H2 energy error through order 6: 0.0016 eV; bond doubled: 0.0273 eV
H3 saddle bond, PBE0: 0.9312 A
Barrier, exchange fraction 0.0000: 0.1626 eV
Barrier, exchange fraction 0.1000: 0.1976 eV
Barrier, exchange fraction 0.2000: 0.2311 eV
Barrier, exchange fraction 0.2500: 0.2473 eV
Barrier, exchange fraction 0.3333: 0.2735 eV
Barrier, exchange fraction 0.5000: 0.3229 eV
Barrier, exchange fraction 1.0000: 0.4501 eV
Change of exact minus PBE exchange: 0.3580 eV
Barrier slope at zero fraction: 0.3578 eV
First-order shift for one quarter: 0.0895 eV
Self-consistent shift: 0.0847 eV
Barrier, full CI, same geometry: 0.4803 eV
First-order fraction needed for full CI: 0.887
Full-CI bonds: H2 0.7435 A, saddle 0.9291 A
Barrier, full CI, own geometry: 0.4804 eV
Basis effect (CCSD, to cc-pVTZ): -0.0459 eV
Vibrational quantum H2: 0.5471 eV
Saddle quanta: stretch 0.2562, bend 0.1143 eV
Saddle imaginary quantum (magnitude): 0.1080 eV
Zero-point change of barrier: -0.0311 eV
Temperature: 1000 K; kT: 0.0862 eV
Imaginary quantum over kT: 1.25
Wigner tunnelling factor: 1.07
Rate factor, PBE0 over full-CI barrier: 14.94
OK
```
